# Gate control of the graphene Schottky barrier and its limits: a numerical check

```python
"""
Result under test: the ideal electron barrier between graphene and an n-type
semiconductor is  barrier = W0 - chi - EF,  EF = sign(n) hbar v sqrt(pi |n|).
From 1e12 holes to 5e12 electrons per cm^2 it falls by about 0.38 eV.
W0: work function of neutral graphene; chi: semiconductor electron affinity;
EF: Fermi energy from the Dirac point; n: net electron density; v: velocity.
The program also sizes effects left out of the ideal model for n-silicon.
Internal units: metres, eV and volts; densities in m^-2 or m^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, eps0 = const.e, const.hbar, const.epsilon_0
velocity = 1.0e6
hv = hbar * velocity / q                     # eV m
n_start, n_end = -1.0e16, 5.0e16             # net electrons per m^2

# Rough typical parameters of a graphene/n-silicon barristor
temperature = 300.0
kT = const.k * temperature / q
W0, chi = 4.6, 4.05
donors, Nc = 1.0e22, 2.8e25
eps_si = 11.7 * eps0
silicon_gap = 1.12
contact_gap = 0.3e-9
state_density = 1.0e16                       # per m^2 per eV
neutral_depth = 0.75                         # neutral level below Ec, eV
light_mass = 0.19 * const.m_e
oxide_thickness, eps_ox = 30e-9, 3.9 * eps0
oxide_breakdown = 10.0                       # MV/cm, rough


def fermi_energy(n):
    return np.sign(n) * hv * np.sqrt(np.pi * abs(n))


EF_start, EF_end = fermi_energy(n_start), fermi_energy(n_end)
phi_start, phi_end = W0 - chi - EF_start, W0 - chi - EF_end
fall = phi_start - phi_end

# Test: fill the discrete levels of both bands in a periodic square box
box = 4.0e-6
index = np.arange(-270, 271)
ix, iy = np.meshgrid(index, index)
cone = (hv * 2 * np.pi / box * np.hypot(ix, iy)).ravel()
levels = np.sort(np.concatenate((-cone, cone)))


def box_fermi_energy(n):
    filled = cone.size + int(round(n * box**2 / 4))
    return 0.5 * (levels[filled - 1] + levels[filled])


box_start, box_end = box_fermi_energy(n_start), box_fermi_energy(n_end)
assert abs(box_start / EF_start - 1) < 5e-3   # finite-box counting noise
assert abs(box_end / EF_end - 1) < 5e-3
box_fall = box_end - box_start
assert abs(box_fall - fall) < 2e-3
assert abs(fall - 0.38) < 0.005

# Honeycomb nearest-neighbour band with the same velocity at the Dirac point
bond = 0.142e-9
hopping = 2 * hv / (3 * bond)
a1 = bond * np.array([1.5, np.sqrt(3) / 2])
a2 = bond * np.array([1.5, -np.sqrt(3) / 2])
K = np.array([2 * np.pi / (3 * bond), 2 * np.pi / (3 * np.sqrt(3) * bond)])


def lattice_energy(radius, angle):
    k = K + radius * np.array([np.cos(angle), np.sin(angle)])
    return hopping * abs(1 + np.exp(1j * (k @ a1)) + np.exp(1j * (k @ a2)))


def lattice_density(energy):
    angles = np.arange(48) * 2 * np.pi / 48
    radii = np.array([brentq(lambda r: lattice_energy(r, th) - energy,
                             0.0, 3 * energy / hv) for th in angles])
    area = np.pi * np.mean(radii**2)
    return 4 * area / (2 * np.pi)**2


def lattice_fermi_energy(n):
    guess = abs(fermi_energy(n))
    root = brentq(lambda e: lattice_density(e) / abs(n) - 1,
                  0.8 * guess, 1.2 * guess)
    return np.sign(n) * root


lattice_fall = lattice_fermi_energy(n_end) - lattice_fermi_energy(n_start)
assert abs(lattice_fall / fall - 1) < 0.01    # band curvature is small


# Chemical potential at 300 K from the definition of the net density
def thermal_density(mu):
    integrand = lambda e: e * (expit((mu - e) / kT) - expit((-mu - e) / kT))
    value = quad(integrand, 0, abs(mu) + 40 * kT, points=[abs(mu)],
                 epsabs=1e-13)[0]
    return 2 * value / (np.pi * hv**2)


def thermal_mu(n):
    return brentq(lambda mu: (thermal_density(mu) - n) / 1e16, -0.6, 0.6)


mu_start, mu_end = thermal_mu(n_start), thermal_mu(n_end)
for mu, EF in ((mu_start, EF_start), (mu_end, EF_end)):
    low_T = np.sqrt(EF**2 - np.pi**2 * kT**2 / 3)
    assert abs(abs(mu) - low_T) < 1e-3        # omitted minority carriers
thermal_fall = mu_end - mu_start

# Silicon surface field: donors plus non-degenerate electrons
bulk_depth = kT * np.log(Nc / donors)         # Ec - EF in the bulk


def surface_field(barrier):
    u = (barrier - bulk_depth) / kT
    assert u > -1e-9
    u = max(u, 0.0)
    return np.sqrt(2 * q * donors * kT / eps_si * max(u - 1 + np.exp(-u), 0))


debye = np.sqrt(eps_si * kT / (q * donors))
for barrier in (phi_start, phi_end):
    target = (barrier - bulk_depth) / kT
    reached = lambda x, y: y[0] - target
    reached.terminal = True
    path = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                     [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
    slope = path.y_events[0][0][1] * kT / debye
    assert abs(slope / surface_field(barrier) - 1) < 1e-3

field_start, field_end = surface_field(phi_start), surface_field(phi_end)
dep_start, dep_end = eps_si * field_start / q, eps_si * field_end / q

# Barrier with a potential drop across the contact gap
state_energy = np.linspace(-silicon_gap, 0, 4001)   # measured from Ec


def interface_charge(barrier, density):
    neutral = expit(-(state_energy + neutral_depth) / kT)
    actual = expit(-(state_energy + barrier) / kT)
    return density * trapezoid(neutral - actual, state_energy)


def gap_barrier(ideal, density, depletion=True):
    def mismatch(b):
        charge = interface_charge(b, density)
        if depletion:
            charge += eps_si * surface_field(b) / q
        return b - ideal + q * contact_gap / eps0 * charge
    return brentq(mismatch, bulk_depth, 1.05)


pinning_S = 1 / (1 + q * state_density * contact_gap / eps0)
states_fall = (gap_barrier(phi_start, state_density, False)
               - gap_barrier(phi_end, state_density, False))
assert abs(states_fall / fall - pinning_S) < 1e-3
gap_fall = gap_barrier(phi_start, 0.0) - gap_barrier(phi_end, 0.0)


# Image-force lowering, taking the contact as a perfect conductor. Graphene
# screens over a few nm, comparable to the distance of the barrier top, so
# this estimate does not fix even the sign of the change in the fall.
def image_lowering(field):
    return np.sqrt(q * field / (4 * np.pi * eps_si))


for field in (field_start, field_end):
    depth = lambda nm: (field * nm * 1e-9
                        + q / (16 * np.pi * eps_si * nm * 1e-9))
    top = minimize_scalar(depth, bounds=(0.1, 50), method="bounded")
    assert abs(top.fun / image_lowering(field) - 1) < 1e-5
image_start, image_end = image_lowering(field_start), image_lowering(field_end)
image_fall = fall - image_start + image_end

# Tunnelling scale, checked with the action through a parabolic barrier
E00 = hbar / 2 * np.sqrt(donors / (light_mass * eps_si))
bending = phi_start - bulk_depth
width = np.sqrt(2 * eps_si * bending / (q * donors))
momentum = lambda s: np.sqrt(2 * light_mass * q * bending * (1 - s)**2)
action = 2 * width / hbar * quad(lambda s: momentum(s) / 1e-25, 0, 1)[0] * 1e-25
assert abs(action * E00 / bending - 1) < 1e-6
assert E00 < 0.1 * kT                         # thermionic regime

# Temperature, gap drop, interface states and perfect-conductor image force
combined = []
for mu in (mu_start, mu_end):
    b = gap_barrier(W0 - chi - mu, state_density)
    combined.append(b - image_lowering(surface_field(b)))
combined_fall = combined[0] - combined[1]
assert 0 < combined_fall < fall
assert min(phi_start, phi_end, *combined) > 0

# Gate charge balances graphene and silicon
gate_start, gate_end = n_start - dep_start, n_end - dep_end
oxide_field = q * max(abs(gate_start), abs(gate_end)) / eps_ox / 1e8
gate_swing = q * (gate_end - gate_start) * oxide_thickness / eps_ox + fall
assert oxide_field < oxide_breakdown


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Fermi velocity: {velocity:.1e} m/s")
print(f"Initial hole density: {-n_start / 1e4:.1e} cm^-2")
print(f"Final electron density: {n_end / 1e4:.1e} cm^-2")
show("hbar v", hv * 1e9, "eV nm")
show("Initial kF", np.sqrt(np.pi * abs(n_start)) * 1e-9, "nm^-1")
show("Final kF", np.sqrt(np.pi * n_end) * 1e-9, "nm^-1")
show("Initial EF from Dirac point", EF_start, "eV")
show("Final EF from Dirac point", EF_end, "eV")
show("IDEAL BARRIER FALL", fall, "eV")
show("Fall from filling levels in a box", box_fall, "eV")
show("Wrong: magnitudes subtracted", EF_end - abs(EF_start), "eV")
show("Wrong: one root of total change", fermi_energy(n_end - n_start), "eV")
show("Ideal fall if v is 10 percent larger", 1.1 * fall, "eV")
show("Graphene neutral work function (rough)", W0, "eV", 2)
show("Silicon affinity (rough)", chi, "eV", 2)
show("Barrier at neutrality", W0 - chi, "eV", 3)
show("Initial ideal barrier", phi_start, "eV")
show("Final ideal barrier", phi_end, "eV")
show("Temperature", temperature, "K", 0)
show("kT", kT, "eV")
show("Initial chemical potential at 300 K", mu_start, "eV")
show("Final chemical potential at 300 K", mu_end, "eV")
show("Fall with temperature only", thermal_fall, "eV")
show("Honeycomb hopping", hopping, "eV", 3)
show("Fall with band curvature only", lattice_fall, "eV")
print(f"Silicon donor density: {donors / 1e6:.1e} cm^-3")
print(f"Donors / conduction-band density Nc: {donors / Nc:.2e}")
show("Bulk silicon Ec - EF", bulk_depth, "eV")
show("Initial silicon surface field", field_start / 1e8, "MV/cm")
show("Final silicon surface field", field_end / 1e8, "MV/cm")
print(f"Initial silicon charge: {dep_start / 1e4:.3e} e/cm^2")
print(f"Final silicon charge: {dep_end / 1e4:.3e} e/cm^2")
show("Contact gap", contact_gap * 1e9, "nm", 2)
show("Fall with gap drop, no interface states", gap_fall, "eV")
print(f"Interface-state density: {state_density / 1e4:.1e} cm^-2 eV^-1")
show("Interface neutral level below Ec (rough)", neutral_depth, "eV", 2)
show("Pinning factor S", pinning_S, "(no unit)")
show("Fall with interface states only", states_fall, "eV")
show("Initial image lowering (perfect conductor)", image_start, "eV")
show("Final image lowering (perfect conductor)", image_end, "eV")
show("Fall with perfect-conductor image force only", image_fall, "eV")
show("Light electron mass (rough)", light_mass / const.m_e, "m_e", 2)
show("Tunnelling energy E00", E00 * 1e3, "meV", 2)
show("Combined-model initial barrier", combined[0], "eV")
show("Combined-model final barrier", combined[1], "eV")
show("Combined-model fall", combined_fall, "eV")
show("Oxide thickness", oxide_thickness * 1e9, "nm", 0)
print(f"Initial gate charge: {gate_start / 1e4:.3e} e/cm^2")
print(f"Final gate charge: {gate_end / 1e4:.3e} e/cm^2")
show("Gate voltage swing, ideal contact", gate_swing, "V", 2)
show("Largest oxide field", oxide_field, "MV/cm", 2)
show("Oxide breakdown field (rough)", oxide_breakdown, "MV/cm", 0)
print("ALL CHECKS PASSED")
```

Output:

```
Fermi velocity: 1.0e+06 m/s
Initial hole density: 1.0e+12 cm^-2
Final electron density: 5.0e+12 cm^-2
hbar v: 0.6582 eV nm
Initial kF: 0.1772 nm^-1
Final kF: 0.3963 nm^-1
Initial EF from Dirac point: -0.1167 eV
Final EF from Dirac point: 0.2609 eV
IDEAL BARRIER FALL: 0.3775 eV
Fall from filling levels in a box: 0.3776 eV
Wrong: magnitudes subtracted: 0.1442 eV
Wrong: one root of total change: 0.2858 eV
Ideal fall if v is 10 percent larger: 0.4153 eV
Graphene neutral work function (rough): 4.60 eV
Silicon affinity (rough): 4.05 eV
Barrier at neutrality: 0.550 eV
Initial ideal barrier: 0.6667 eV
Final ideal barrier: 0.2891 eV
Temperature: 300 K
kT: 0.0259 eV
Initial chemical potential at 300 K: -0.1070 eV
Final chemical potential at 300 K: 0.2566 eV
Fall with temperature only: 0.3636 eV
Honeycomb hopping: 3.090 eV
Fall with band curvature only: 0.3774 eV
Silicon donor density: 1.0e+16 cm^-3
Donors / conduction-band density Nc: 3.57e-04
Bulk silicon Ec - EF: 0.2052 eV
Initial silicon surface field: 0.0367 MV/cm
Final silicon surface field: 0.0135 MV/cm
Initial silicon charge: 2.373e+11 e/cm^2
Final silicon charge: 8.741e+10 e/cm^2
Contact gap: 0.30 nm
Fall with gap drop, no interface states: 0.3694 eV
Interface-state density: 1.0e+12 cm^-2 eV^-1
Interface neutral level below Ec (rough): 0.75 eV
Pinning factor S: 0.9485 (no unit)
Fall with interface states only: 0.3581 eV
Initial image lowering (perfect conductor): 0.0213 eV
Final image lowering (perfect conductor): 0.0129 eV
Fall with perfect-conductor image force only: 0.3692 eV
Light electron mass (rough): 0.19 m_e
Tunnelling energy E00: 1.25 meV
Combined-model initial barrier: 0.6288 eV
Combined-model final barrier: 0.2977 eV
Combined-model fall: 0.3311 eV
Oxide thickness: 30 nm
Initial gate charge: -1.237e+12 e/cm^2
Final gate charge: 4.913e+12 e/cm^2
Gate voltage swing, ideal contact: 8.94 V
Largest oxide field: 2.28 MV/cm
Oxide breakdown field (rough): 10 MV/cm
ALL CHECKS PASSED
```
